# Arctangent Switching Transients from Independent Regions in Ferroelectric Hafnia Films

Q: A hafnia film is held at a constant field, and its polarisation keeps rising over many decades of time. Why not describe it by one switching time?

A: One time $\tau$ gives a transient confined to times near $\tau$. A polycrystalline film can instead be modelled as many regions, each with its own $\tau$. I make four assumptions:

1. The field in the film is constant from $t=0$.
2. Each region switches without influencing the others.
3. Each region reverses from $-P_s$ to $+P_s$, and all have equal area.
4. A region responds as a step: its switched fraction is 0 for $t<\tau$ and 1 for $t>\tau$.

Unequal areas do not change the argument, provided that the distribution of times is weighted by area.

Q: What does the film then do as a whole?

A: Let $t_1$ be the median switching time, and define

$$z=\log_{10}(\tau/t_1),\qquad x=\log_{10}(t/t_1).$$

Let $F(z)\,dz$ be the fraction of regions between $z$ and $z+dz$. With step response $S$, the switched fraction of the film is

$$p(t)=\int_{-\infty}^{\infty}F(z)\,S(t/\tau)\,dz .$$

The step is 1 when $\tau<t$, that is, when $z<x$, and 0 otherwise. It therefore cuts off the integral:

$$p(t)=\int_{-\infty}^{x}F(z)\,dz .$$

The transient is the cumulative distribution of the logarithmic switching times. A region changes its polarisation by $P_s-(-P_s)=2P_s$, so $\Delta P=2P_s\,p$.

Q: So the shape depends entirely on $F$. What does a Lorentzian give?

A: Take the normalised Lorentzian

$$F(z)=\frac{1}{\pi}\frac{w}{z^2+w^2},$$

where $w$ is the half-width at half-maximum, in decades. Substitute $z=w\tan\theta$. Then $dz=w\sec^2\theta\,d\theta$ and $z^2+w^2=w^2\sec^2\theta$, so

$$F(z)\,dz=\frac{1}{\pi}\frac{w\cdot w\sec^2\theta}{w^2\sec^2\theta}\,d\theta=\frac{d\theta}{\pi}.$$

The lower limit $z=-\infty$ becomes $\theta=-\pi/2$, and $z=x$ becomes $\theta=\arctan(x/w)$. Hence

$$p=\frac{1}{\pi}\left[\arctan\frac{x}{w}+\frac{\pi}{2}\right]\equiv G(x),$$

$$\Delta P(t)=2P_s\left[\frac12+\frac1\pi\arctan\frac{\log_{10}(t/t_1)}{w}\right].$$

For an infinite number of regions no approximation has been made beyond the assumptions. As a numerical test, 400,000 random Lorentzian values of $z$ were drawn with $w=0.5$. The fraction below $x$ agreed with $G(x)$ to within 0.004 at $x=-2,-0.5,0,0.5,2$.

Q: Would natural logarithms change the formula?

A: They rescale numerator and width together. With $y=\ln(t/t_1)=x\ln10$ and $W=w\ln10$, we have $y/W=x/w$.

Two limits show what $w$ does. As $w\to0$, the arctangent tends to $\pm\pi/2$ on either side of $t_1$, and the whole film switches at $t_1$. For $|x|\ll w$, $\arctan(x/w)\approx x/w$, so

$$p\approx\frac12+\frac{x}{\pi w}.$$

Near the median time the polarisation grows linearly in the logarithm of time, and more slowly for a broader distribution.

Q: Does an arctangent in a measurement prove that the times are Lorentzian?

A: It does if the four assumptions hold and the arctangent is followed at all times. Differentiating the cumulative integral gives $dp/dx=F(x)$, and the derivative of $G$ is the Lorentzian. If the regional response is smooth, the slope mixes that response with $F$, and this inference is lost. Nor does the argument explain why a film should have a Lorentzian distribution; that is an input.

Q: Put numbers in. I want to see whether the transient is reasonable.

A: Consider a metal–ferroelectric–metal capacitor with a 10 nm film, $P_s=20$ uC/cm2, a field of 2.5 MV/cm, $t_1=1$ us and $w=0.5$ decades. The full step is $2\times20=40$ uC/cm2. At 0.1 us, $x=-1$ and

$$p=\frac12+\frac1\pi\arctan(-2)=0.148,$$

so $\Delta P=40\times0.148=5.9$ uC/cm2. Other times follow in the same way:

| Time | $p$ | $\Delta P$ (uC/cm2) |
|---|---:|---:|
| 10 ns | 0.078 | 3.1 |
| 0.1 us | 0.148 | 5.9 |
| 1 us | 0.500 | 20.0 |
| 10 us | 0.852 | 34.1 |
| 1 ms | 0.947 | 37.9 |

To find the time for a given fraction, invert $G$:

$$x_p=w\tan\left[\pi\left(p-\tfrac12\right)\right].$$

For 90%, $x_{0.9}=0.5\tan(0.4\pi)=1.54$, so $t=10^{1.54}$ us, or 35 us. By symmetry the 10% time is $10^{-1.54}$ us, or 29 ns. The interval between them spans $2\times1.54=3.08$ decades.

Q: And 99%?

A: The formula gives $8\times10^9$ s. That is a warning about the tail, not a useful prediction. For $x>0$, the identity $\pi/2-\arctan(x/w)=\arctan(w/x)$ gives

$$1-p=\frac1\pi\arctan\frac{w}{x}\approx\frac{w}{\pi x}\qquad(x\gg w).$$

The unswitched part falls as one over the logarithm of time. Data near the median do not establish that a real distribution continues so far.

Q: The early tail must be just as strange. Some regions switch before an atom can move.

A: Yes. Take an attempt time $\tau_0=1$ ps as a rough lower limit. It lies six decades below $t_1$, so the distribution puts a fraction

$$G_0=G(-6)=0.0265$$

before it, or about 1.1 uC/cm2 of switched polarisation. Removing those regions and renormalising the rest gives, after the cutoff,

$$p_c=\frac{G-G_0}{1-G_0}.$$

The change is

$$G-p_c=\frac{G(1-G_0)-G+G_0}{1-G_0}=\frac{G_0(1-G)}{1-G_0}.$$

It equals $G_0$ at the cutoff and falls as $G$ rises. At $t_1$ it is $0.0265\times0.5/0.9735=0.014$ of the full step. The centre of the transient is therefore little affected by this particular cutoff.

Q: An experiment often records current. Should I see a current peak at $t_1$?

A: Not in linear time. The chain rule gives $dp/dt=F(x)\,dx/dt$, with $dx/dt=1/(t\ln10)$. Since $x=y/\ln10$ and $w=W/\ln10$,

$$F(x)=\frac{\ln10}{\pi}\frac{W}{y^2+W^2},\qquad
\frac{dp}{dt}=\frac{W}{\pi t\,(y^2+W^2)} .$$

Because $t=t_1e^y$, the current is stationary where $D(y)=e^y(y^2+W^2)$ is stationary:

$$D'(y)=e^y(y^2+2y+W^2)=0,\qquad y=-1\pm\sqrt{1-W^2}.$$

For $W<1$, $D'$ is negative between the roots and positive outside them. The current, proportional to $1/D$, therefore has a minimum at the smaller root and a maximum at the larger one. For $W=1$ the two merge into an inflection, and for $W>1$ the current falls throughout. For step-like regions a peak thus requires $w<1/\ln10=0.434$ decades. A gradual regional response, such as the $S_n$ introduced below, lowers this limit: for $n=2$ it lies between 0.26 and 0.29, and for $n=1$ the current is a sum of decaying exponentials and has no peak.

Our example has $W=1.15$, so this model gives no peak. At $t_1$, where $y=0$, the switching current density is

$$j=\frac{2P_s}{\pi t_1W}=\frac{40\ \text{uC/cm2}}{\pi(1\ \text{us})(1.151)}=11\ \text{A/cm2}.$$

The formula diverges as $t\to0$, although its integrated charge is finite. This is the early tail again, and the earliest current should not be taken literally.

Q: I still object to the step. A region needs time for a domain to grow.

A: Then replace the step by a smooth response,

$$S_n(t/\tau)=1-\exp[-(t/\tau)^n],$$

where $\tau$ is now the time at which a region is $1-e^{-1}$ switched. Put $u=\log_{10}(t/\tau)=x-z$, so that $(t/\tau)^n=10^{nu}$. The derivative of the response,

$$k(u)=\frac{d}{du}\left[1-\exp(-10^{nu})\right],$$

is positive and integrates to 1. Write $S_n$ as the integral of $k(u)$ up to $u=x-z$. For a given $u$, the regions that contribute have $z<x-u$, and their fraction is $G(x-u)$. Exchanging the order of integration therefore gives

$$p_n(x)=\int_{-\infty}^{\infty}k(u)\,G(x-u)\,du .$$

The arctangent is averaged over a window in logarithmic time. To find the centre and width of that window, set $a=10^{nu}$. Then $k(u)\,du=e^{-a}da$ and $u=\ln a/(n\ln10)$. The moments of $\ln a$ follow from

$$\int_0^\infty a^s e^{-a}\,da=\Gamma(1+s),\qquad
\ln\Gamma(1+s)=-\gamma s+\frac{\pi^2}{12}s^2+\ldots,$$

where $\gamma$ is Euler's constant. The coefficient of $s$ is the mean, and that of $s^2/2$ is the variance. Thus

$$m=-\frac{\gamma}{n\ln10},\qquad \sigma^2=\frac{\pi^2}{6n^2(\ln10)^2}.$$

Q: How does that tell me whether the arctangent survives?

A: Expand about the mean, with Taylor's remainder at some intermediate point $\xi$:

$$G(x-u)=G(x-m)-(u-m)G'(x-m)+\tfrac12(u-m)^2G''(\xi).$$

On averaging, the middle term vanishes because $u-m$ has zero mean. What remains is bounded by $\frac12\sigma^2\max|G''|$. From $G'=F$,

$$G''(x)=-\frac{2w}{\pi}\frac{x}{(x^2+w^2)^2}.$$

Its magnitude is greatest where $x^2+w^2-4x^2=0$, or $x^2=w^2/3$. There $(x^2+w^2)^2=16w^4/9$, so

$$\max|G''|=\frac{2w}{\pi}\frac{w}{\sqrt3}\frac{9}{16w^4}=\frac{3\sqrt3}{8\pi w^2},$$

$$|p_n(x)-G(x-m)|\le\frac{3\sqrt3}{16\pi}\frac{\sigma^2}{w^2}.$$

The shift $m$ replaces $t_1$ by $t_1\,10^m=t_1e^{-\gamma/n}$. The remaining change of shape is small when $\sigma\ll w$. "Step-like" therefore means narrow compared with the spread between regions, on a logarithmic time scale.

For $n=2$, $m=-0.125$ and $\sigma=0.279$ decades. The mean shift multiplies $t_1$ by 0.75. Over $-3\le x\le3$, sampled every 0.1, the largest difference from the unshifted arctangent is 0.076 of the full step. After the shift it is 0.025, within the bound of 0.032. For $n=20$ and $n=200$ the unshifted difference falls to 0.008 and 0.0008. Both $m$ and $\sigma$ vanish as $1/n$, so the step result is recovered.

Q: You have defended the step, but not independence. As the film switches, does its polarisation not alter the field?

A: It does if a non-ferroelectric layer lies in series with the film. Let the film have thickness $d$ and relative permittivity $\epsilon_f$, and let $s$ be the sum of thickness over relative permittivity for the series layers. With no trapped interface charge, the displacement $\epsilon_0\epsilon_fE+P$ is continuous. The series layers drop a voltage $s(\epsilon_fE+P/\epsilon_0)$, so

$$V=Ed+s\left(\epsilon_fE+\frac{P}{\epsilon_0}\right),\qquad
E=\frac{V-sP/\epsilon_0}{d+\epsilon_fs}.$$

Assume that all regions share one field, set by the mean polarisation $P=(2p-1)P_s$, and call the field at $p=\frac12$ $E_0=V/(d+\epsilon_fs)$. Then

$$E=E_0+\left(\tfrac12-p\right)\Delta E,\qquad
\Delta E=\frac{2P_s\,s}{\epsilon_0(d+\epsilon_fs)}.$$

The field starts above $E_0$ and falls as switching proceeds. Take $\epsilon_f=30$ and $s=0.010$ nm, a rough allowance for imperfect screening in the metal electrodes. The denominator contains $10+30\times0.010=10.3$ nm, and the field swing is 0.44 MV/cm.

Q: That is less than a fifth of 2.5 MV/cm. Is it important?

A: It can be, because switching times depend steeply on field. Assume

$$t_1(E)=\tau_0\exp\left[L(E_0/E)^2\right],\qquad L=\ln\frac{t_1(E_0)}{\tau_0},$$

with the distribution of $z$ unchanged by the field. Let a region switch when its accumulated progress $\int dt/\tau$ reaches 1. Since $\tau=t_1(E)10^z$, this condition is

$$10^{-z}h=1,\qquad h(t)=\int_0^t\frac{dt'}{t_1(E(t'))}.$$

Regions with $z<\log_{10}h$ have switched, so $p=G(\log_{10}h)$. Inverting $dh=dt/t_1(E)$ gives the time:

$$t=\int_0^h t_1\big(E(p(h'))\big)\,dh'.$$

At constant field $h=t/t_1$, and the original arctangent returns. With feedback, the 10–90% interval grows from 3.08 to 4.71 decades, and the switched fraction at a given time changes by up to 0.19. Here $E_0$ is held at 2.5 MV/cm. The result is sensitive to the rough value of $s$: the interval is 3.9 decades for $s=0.005$ nm and 6.3 decades for $s=0.02$ nm. Stepping 2000 regions through time, each with its own progress, reproduced the integral formula to within 0.005 in $p$.

This broadening depends on the shared field, which requires regions that are narrow compared with the film thickness, and that alone is not enough when the series layers are very thin. For alternating switched and unswitched stripes with $s=0.010$ nm, the field averaged over the film thickness still contains about 60% of the local term $\Delta E/2$ at 1 nm width and 94% at 10 nm; only the field at the mid-plane is shared, and only for widths of about 2 nm or less. If the width of each region is much greater than the thicknesses of the film and the series layers, the region feels mainly its own polarisation. An unswitched region then stays at the field $E_0+\Delta E/2$ until it switches, whatever the others do. The arctangent keeps its form, with $t_1$ evaluated at that field; $w$ is unchanged only because the distribution of $z$ was assumed independent of field.

Q: Then can I use the fixed-field formula for a transistor gate stack?

A: Not for one with an uncompensated oxide layer like this. For 0.8 nm of SiO2 with relative permittivity 3.9, the same expression gives a swing of 5.74 MV/cm. If $E_0$ is again 2.5 MV/cm, the shared field vanishes when

$$p=\frac12+\frac{2.5}{5.74}=0.94,$$

so in this model switching is never completed. In practice it stalls well before that value, because the switching time rises so steeply as the field falls: at $p=0.7$ the field is 1.35 MV/cm, and $t_1(E)$ is already about ten years. The field would also start at $2.5+5.74/2=5.4$ MV/cm, above the rough breakdown field of 4 MV/cm assumed here for the film. The oxide field swings more widely: continuity of displacement gives 17 MV/cm in the reverse direction at $p=0$, zero near $p=0.23$, and $30\times2.5/3.9=19$ MV/cm at $p=\frac12$, where $P=0$. Before the pulse, at $V=0$, the state $-P_s$ would face a depolarising field of 2.9 MV/cm and put 36 MV/cm on the oxide, so it could not be held without compensation. The case illustrates feedback and is not an operating point. Trapped charge can compensate part of the polarisation and reduce the swing, but its own dynamics must then enter the model.

Q: How close is the capacitor example to a real device?

A: The parameters are meant to lie in the regime of 10 nm hafnium zirconium oxide capacitors. The polarisation, permittivity and field are roughly typical. The time and width vary strongly with field, composition and history, and $t_1$ may be considerably shorter than 1 us at this field. The effect of the electrodes depends on the size of the regions. If these are narrow enough to share one field, the electrode estimate adds 1.6 decades to the 10–90% interval; if they are much wider than the film is thick, it mainly shifts $t_1$. Regions as wide as the film is thick, or wider, as grains in such films commonly are, lie nearer the second case, so the 1.6 decades is a limiting value for this $s$. A width fitted to a measured transient may therefore contain some feedback as well as the spread between regions.

Q: What else would spoil a comparison with measured charge?

A: Several effects have different sizes. The linear dielectric charge is 6.6 uC/cm2 and must be subtracted from the measured charge. An assumed leakage of $10^{-4}$ A/cm2 adds 0.1 uC/cm2 in 1 ms. For a square capacitor of side 50 um and a 50 ohm series resistance, the linear charging time is 3.3 ns, so the formula should not be applied at 1 ns. Even at 10 ns linear charging alone would leave the film 5% short of its final voltage, which in the field law above lengthens the switching time about fourfold, and the switching current lowers the voltage further. The table therefore gives ideal values; in such a circuit the film lags behind them. Integrating the circuit together with the field law gives a shortfall of 1.7, 1.2, 2.6 and 0.1 uC/cm2 at 10 ns, 0.1 us, 1 us and 10 us: the relative lag is largest in the early rows (more than half at 10 ns), and the absolute lag is largest near $t_1$, where the transient is steepest. At $t_1$ the switching current drops 14 mV across the resistor. This is small beside the 2.5 V across the film, but the same law turns it into a switching time longer by about a sixth.

Temperature matters more. If $t_1=\tau_0e^{U/k_BT}$, then $t_1=1$ us at 300 K implies $U=0.36$ eV. With $U$ and $\tau_0$ unchanged, heating to 358 K reduces $t_1$ to 0.11 us, almost a decade. The applied field is also 0.63 of the assumed breakdown field, which by itself guarantees nothing about lifetime.

Q: And if the device is so small that it contains few regions?

A: The arctangent is then the mean over many devices. Each region is switched with probability $p$, so its indicator, 0 or 1, has variance $p-p^2$. Averaging $N$ independent regions divides this by $N$:

$$\delta p=\sqrt{\frac{p(1-p)}{N}}.$$

At half switching, 100 regions give $\delta p=0.05$, or 2 uC/cm2 of the 40 uC/cm2 step. A single small device follows a staircase scattered about the smooth curve. The remaining values are in the numerical output.

## Table of computed values

```
ROUGH INPUTS
Ps = 20.0 uC/cm2; full step = 40.0 uC/cm2
film = 10.0 nm; relative permittivity = 30
field = 2.50 MV/cm; t1 = 1.0 us
w = 0.50 decades; W = 1.151; n = 2
attempt time = 1.0 ps
capacitor side = 50 um; R = 50 ohm
TRANSIENT: time, step-like fraction, change, smooth fraction
1e-9 s: 0.0526, 2.10 uC/cm2, 0.0554
1e-8 s: 0.0780, 3.12 uC/cm2, 0.0851
1e-7 s: 0.1476, 5.90 uC/cm2, 0.1788
1e-6 s: 0.5000, 20.00 uC/cm2, 0.5596
1e-5 s: 0.8524, 34.10 uC/cm2, 0.8614
1e-4 s: 0.9220, 36.88 uC/cm2, 0.9254
1e-3 s: 0.9474, 37.90 uC/cm2, 0.9491
10% time = 28.9 ns
90% time = 34.6 us
99% time = 8.13e+09 s
10-90% spread = 3.078 decades
switching current at t1 = 11.06 A/cm2
current-peak limit: w < 0.4343 decades
SMOOTH REGIONAL SWITCHING
kernel mean = -0.1253; deviation = 0.2785 decades
t1 factor from mean shift = 0.7493
largest grid error without shift = 0.0760
largest grid error after shift = 0.0249
proved error bound after shift = 0.0321
n = 20: largest grid error without shift = 0.00793
n = 200: largest grid error without shift = 0.00080
OTHER NEGLECTED EFFECTS
fraction before attempt time = 0.0265
its polarisation change = 1.06 uC/cm2
electrode layer/permittivity = 0.010 nm
electrode feedback field swing = 0.439 MV/cm
10-90% spread with feedback = 4.707 decades
largest fraction change from feedback = 0.186
0.8 nm SiO2 (permittivity 3.9) swing = 5.74 MV/cm
linear RC time = 3.32 ns
series voltage drop at t1 = 13.8 mV
linear dielectric charge = 6.64 uC/cm2
assumed leakage = 1.0e-04 A/cm2
leakage charge in 1 ms = 0.10 uC/cm2
assumed breakdown field = 4.0 MV/cm
applied/breakdown field = 0.625
barrier from t1 at 300 K = 0.357 eV
t1 at 358 K, same barrier = 0.107 us
scatter at half switching, 100 regions = 0.050
```
